# Appendix: Subthreshold swing of a short-channel bulk MOSFET

## Premises and conventions

The device is an n-channel MOSFET on a p-type body, with source and body grounded. The coordinate $x$ runs from the gate insulator into the semiconductor and $y$ runs from source ($y=0$) to drain ($y=L$). The potential $\psi(x,y)$ is measured from the neutral body, $q>0$ is the elementary charge and $k$ is Boltzmann's constant. The derivation uses five premises.

1. In subthreshold the mobile charge is left out of Poisson's equation. The body is depleted to a fixed depth $W$, with uniform acceptor density $N$ and permittivity $\varepsilon_s$, and $\psi(W,y)=0$.
2. At each $y$ the potential is a parabola in $x$, and Poisson's equation is imposed at the surface $x=0$.
3. The gate insulator acts as a capacitance $C_{ox}=\varepsilon_{ox}/t_{ox}$ per area. With $V_G'=V_G-V_{FB}$, where $V_{FB}$ is the constant flat-band voltage, and surface potential $\psi_s(y)=\psi(0,y)$, continuity of displacement gives $-\varepsilon_s\,\partial_x\psi(0,y)=C_{ox}(V_G'-\psi_s)$.
4. The junctions fix $\psi_s(0)=V_{bi}$ and $\psi_s(L)=V_{bi}+V_{ds}$, with $V_{ds}\ge 0$.
5. The drain current is set by the lowest surface potential along the channel, $I_D=I_0\,e^{q\psi_{\min}/kT}$, where $I_0$ may depend on $V_{ds}$ and $T$ but not on $V_G$.

The swing is $S=(d\log_{10}I_D/dV_G)^{-1}$ at fixed $V_{ds}$ and $T$.

## Equation for the surface potential

Let $g=\partial_x\psi(0,y)=-C_{ox}(V_G'-\psi_s)/\varepsilon_s$. The parabola with surface value $\psi_s$, surface slope $g$ and value zero at $x=W$ is

$$\psi=\psi_s+g\,x-\frac{\psi_s+gW}{W^2}\,x^2 .$$

Its second derivative in $x$ is $-2(\psi_s+gW)/W^2$. The depleted acceptors have charge density $-qN$, so Poisson's equation at the surface reads

$$\frac{d^2\psi_s}{dy^2}=\frac{qN}{\varepsilon_s}+\frac{2\psi_s}{W^2}-\frac{2C_{ox}(V_G'-\psi_s)}{\varepsilon_sW}.$$

Multiplication by $\varepsilon_sW/2$ and the definition $C_d=\varepsilon_s/W$ give

$$\frac{\varepsilon_sW}{2}\frac{d^2\psi_s}{dy^2}=(C_{ox}+C_d)(\psi_s-\psi_L),\qquad
\psi_L=\frac{C_{ox}V_G'-qNW/2}{C_{ox}+C_d}.$$

Here $\psi_L$ is the solution without variation along $y$, that is, the long-channel surface potential. Two parameters follow:

$$\frac{d\psi_L}{dV_G}=\frac1m,\quad m=1+\frac{C_d}{C_{ox}},\qquad
l^2=\frac{\varepsilon_sW}{2mC_{ox}},$$

and the equation becomes $l^2\psi_s''=\psi_s-\psi_L$. Both $m$ and $l$ are independent of $V_G$, because $W$ is fixed.

## The barrier minimum

Define

$$a=V_{bi}-\psi_L>0,\qquad b=a+V_{ds},\qquad u=L/l,\qquad s=y/l .$$

The difference $\varphi=\psi_s-\psi_L$ obeys $d^2\varphi/ds^2=\varphi$ with $\varphi(0)=a$ and $\varphi(u)=b$. Hence

$$\varphi(s)=\frac{a\sinh(u-s)+b\sinh s}{\sinh u}=Ae^{-s}+Be^{s},$$

$$A=\frac{ae^{u}-b}{2\sinh u},\qquad B=\frac{b-ae^{-u}}{2\sinh u}.$$

Suppose that $a\cosh u>b$. Then $ae^u>a\cosh u>b$ gives $A>0$, and $b\ge a>ae^{-u}$ gives $B>0$. The slope at the source is $B-A=(b-a\cosh u)/\sinh u<0$. The slope at the drain is $(b\cosh u-a)/\sinh u>0$. Since $\varphi''=\varphi>0$, there is one minimum, and it lies inside the channel. Setting $-Ae^{-s}+Be^{s}=0$ yields

$$s_m=\tfrac12\ln\frac AB,\qquad \varphi(s_m)=2\sqrt{AB}.$$

The product of the numerators of $A$ and $B$ is $(ae^u-b)(b-ae^{-u})=2ab\cosh u-a^2-b^2$. Therefore

$$\psi_{\min}=\psi_L+\frac{\sqrt{2ab\cosh u-a^2-b^2}}{\sinh u}.$$

## Differentiation with respect to the gate voltage

At fixed $V_{ds}$, a change of $\psi_L$ shifts $a$ and $b$ equally: $da=db=-d\psi_L$. The derivative of the radicand with respect to this common shift of $a$ and $b$ is $2(a+b)(\cosh u-1)$. With $(\cosh u-1)/\sinh u=\tanh(u/2)$,

$$\frac{d\psi_{\min}}{d\psi_L}=1-r,\qquad
r=\frac{(a+b)\tanh(u/2)}{\sqrt{2ab\cosh u-a^2-b^2}}.$$

Premise 5 gives $d\log_{10}I_D/dV_G=(q/kT\ln10)\,d\psi_{\min}/dV_G$, and the chain rule gives $d\psi_{\min}/dV_G=(1-r)/m$. Thus

$$\boxed{S=\frac{m\,(kT/q)\ln 10}{1-r}}$$

The denominator is positive. To see this, differentiate $\psi_s=\psi_L+\varphi$ with respect to $\psi_L$ at the minimum. The displacement of the minimum does not contribute, because the slope there is zero, so

$$r=\frac{\sinh(u-s_m)+\sinh s_m}{\sinh u}=\frac{\cosh(s_m-u/2)}{\cosh(u/2)} .$$

Since $0<s_m<u$, it follows that $0<r<1$. The swing is therefore finite and larger than its long-channel value $m(kT/q)\ln10$.

## Low and high drain bias

The identities $(a+b)^2=4ab+V_{ds}^2$ and $2ab\cosh u-a^2-b^2=4ab\sinh^2(u/2)-V_{ds}^2$ turn $r$ into

$$r=\operatorname{sech}\frac u2\,
\sqrt{\frac{1+\eta}{1-\eta/\sinh^2(u/2)}},\qquad \eta=\frac{V_{ds}^2}{4ab}.$$

**Low drain bias.** For $\eta\ll1$ and $\eta\ll\sinh^2(u/2)$ the square root tends to 1, and

$$S=\frac{m\,(kT/q)\ln10}{1-\operatorname{sech}(L/2l)} .$$

At fixed $a$, the ratio $\eta=V_{ds}^2/[4a(a+V_{ds})]$ increases with $V_{ds}$. The numerator under the root then grows and the denominator shrinks, so at fixed gate voltage the drain bias increases $r$ and $S$.

**High drain bias.** Here $\eta$ is kept, and the channel is taken long enough that $e^{-u}\ll1$ and $(a^2+b^2)e^{-u}\ll ab$. Then $\tanh(u/2)\to1$ and the radicand tends to $ab\,e^{u}$, which gives

$$S=\frac{m\,(kT/q)\ln10}{1-\dfrac{a+b}{\sqrt{ab}}\,e^{-L/2l}} .$$

For $V_{ds}=0$ the subtracted term is $2e^{-L/2l}$, the leading term of $\operatorname{sech}(L/2l)$ at large $L/l$, so the two forms join.

## Numerical illustration: a silicon nMOSFET at 400 K

The relative permittivity of silicon is the compiled value 11.7 (300 K; Ioffe Institute), assumed to hold at 400 K. The other parameters are assumed and define a model device:

| Assumed parameter | Value |
|---|---|
| relative permittivity of the gate insulator | 4 |
| insulator thickness $t_{ox}$ | 2 nm |
| depletion depth $W$ | 20 nm |
| channel length $L$ | 30 nm |
| built-in potential $V_{bi}$ | 0.9 V |
| long-channel surface potential $\psi_L$ at the chosen gate voltage | 0.3 V |
| high drain bias $V_{ds}$ | 1 V |

The capacitances give $m=$ 1.29 and $l=$ 6.73 nm, hence $L/l=$ 4.46. The boundary values are $a=$ 0.600 V and, at high drain bias, $b=$ 1.60 V. The minimum lies inside the channel, because $a\cosh u=$ 25.9 V exceeds $b$.

The thermal factor $(kT/q)\ln10$ is 79.4 mV per decade. The swings at the same gate voltage are:

| Case | $r$ | $S$ (mV per decade) |
|---|---|---|
| long channel, $L/l\to\infty$ | 0 | 102.6 |
| low drain bias, sech form | 0.213 | 130.3 |
| high drain bias, full $r$ | 0.240 | 135.0 |
| high drain bias, exponential form | 0.242 | 135.3 |

In this model the finite channel length raises the swing by 27.0 percent at low drain bias and by 31.6 percent at high drain bias. The exponential form reproduces the swing from the full $r$ to within 1 percent.